**Stacking memory of recrystallized 4H-SiC on (0001) and (11-20)**

The program compares how two interfaces pass on the stacking of Si-C bilayers, whose orientations are spins coupled by `J1` and `J2`; `g` and `c` are the crystallization gain and edge coefficient of an island. It asserts that the two (0001) placements first differ at 5/3 of a bond length, and that the bulk can favour 4H while the growing face favours 3C. Nucleation probabilities `p1` and `p2`, for continuing a run of one or of more equal spins, are checked against numerically located barriers, and the run statistics against simulated growth. For a nucleus of 9 pairs at 1273 K the output gives `p2` = 0.561 and places about 20% of bilayers in cubic runs of six or more. On (11-20), completing tetrahedra from existing bonds regrows 3C, 4H, 6H and a faulted sequence over eight planes. A wrong edge one repeat long, taken as a single partial dislocation, costs about 1.59 eV there. This is an elastic estimate with `ln(R/r0)` set to one and no core reconstruction; the cost, and even more the error odds printed from it, depends strongly on the core radius. The last lines show how a stacking field shifted at the growing face, larger nuclei and a hotter anneal change the cubic bias, and compare the terrace width at a 4 degree miscut with the nucleus diameter. The nuclei of 30 and 100 pairs keep the 3.6 eV barrier only if `g` falls to 120 and 36 meV; at 400 meV their barriers would be 12 and 40 eV.

## Numerical verification

```python
"""Why amorphized 4H-SiC loses its polytype on (0001) but can keep it on (11-20).

Result under test: a new (0001) bilayer has two placements that differ only
beyond second neighbours and here by 3 or 13 meV per Si-C pair, so small nuclei
often choose wrongly; on (11-20) completing tetrahedra from the existing bonds
fixes every new site and copies the stacking.
Symbols: spin = orientation (+1/-1) of a bilayer; J1, J2 = couplings of first and
second neighbour bilayers (meV per pair); g = crystallization gain per pair;
c = edge coefficient of an island of n pairs, G(n) = -n g + c sqrt(n);
p1, p2 = chance that a run of one, or of two or more, equal spins continues.
Lengths in nm, energies in meV unless named otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

a = 0.308
d = a * np.sqrt(2 / 3)
bond = 0.75 * d
J1, J2 = 4.0, -2.5
g, c = 400.0, 2400.0
T = 1273.0
film = 100.0
shear_modulus = 190e9
kT = const.k * T / const.e * 1e3


# ---------- geometry of the (0001) interface ----------
def distances_from_new_atom(letters):
    """Distances from a top Si atom to its own layer and the crystal below."""
    top = len(letters) - 1
    origin = np.array([0, letters[top] * a / np.sqrt(3), top * d])
    atoms = []
    for i, letter in enumerate(letters):
        for m in range(-6, 7):
            for n in range(-6, 7):
                x = m * a + n * a / 2
                y = n * a * np.sqrt(3) / 2 + letter * a / np.sqrt(3)
                atoms.append((x, y, i * d))
                if i < top:
                    atoms.append((x, y, i * d + bond))
    r = np.linalg.norm(np.array(atoms) - origin, axis=1)
    return np.sort(r[(r > 1e-6) & (r < 2.0 * bond)])


seed_letters = [0, 1, 2, 1, 0, 1, 2]           # last two spins are equal
r_cubic = distances_from_new_atom(seed_letters + [0])
r_hex = distances_from_new_atom(seed_letters + [1])
common = min(len(r_cubic), len(r_hex))
differs = np.flatnonzero(np.abs(r_cubic[:common] - r_hex[:common]) > 1e-6)
first_difference = min(r_cubic[differs[0]], r_hex[differs[0]])
bonds_cubic = int(np.sum(r_cubic < 1.1 * bond))
bonds_hex = int(np.sum(r_hex < 1.1 * bond))
assert bonds_cubic == bonds_hex == 3
assert first_difference > a + 1e-4
assert abs(first_difference - 5 * bond / 3) < 1e-9


# ---------- bulk stability against preference of the growing face ----------
all_spins = ((np.arange(4096)[:, None] >> np.arange(12)) & 1) * 2 - 1


def bulk_energy(spins, j1, j2):
    """Energy per pair of periodic stackings, one stacking per row."""
    return -(j1 * np.mean(spins * np.roll(spins, 1, axis=1), axis=1)
             + j2 * np.mean(spins * np.roll(spins, 2, axis=1), axis=1))


def stack_energy(spins, j1, j2):
    """Energy of an open stack, summed over existing pairs of layers."""
    s = np.array(spins)
    return -j1 * np.sum(s[1:] * s[:-1]) - j2 * np.sum(s[2:] * s[:-2])


def cubic_preference(history, j1, j2):
    """Energy of the hexagonal minus the cubic choice for the next layer."""
    last = history[-1]
    return (stack_energy(history + [-last], j1, j2)
            - stack_energy(history + [last], j1, j2))


def ground_state_is_4H(j1, j2):
    energy = bulk_energy(all_spins, j1, j2)
    best = all_spins[energy < energy.min() + 1e-9]
    return bool(np.all(best == -np.roll(best, 2, axis=1)))


after_pair = [1, 1, -1, -1, 1, 1]
after_flip = [1, -1, -1, 1, 1, -1]
for ratio in (0.6, 0.9, 1.2, 1.8, 2.2, 3.0):
    assert ground_state_is_4H(ratio, -1.0) == (ratio < 2)
    assert (cubic_preference(after_pair, ratio, -1.0) > 0) == (ratio > 1)
assert ground_state_is_4H(J1, J2)
E_3C = bulk_energy(np.ones((1, 12), int), J1, J2)[0]
E_4H = bulk_energy(np.array([[1, 1, -1, -1] * 3]), J1, J2)[0]
E_6H = bulk_energy(np.array([[1, 1, 1, -1, -1, -1] * 2]), J1, J2)[0]
assert abs((E_3C - E_4H) - (-J1 - 2 * J2)) < 1e-12
pref_pair = cubic_preference(after_pair, J1, J2)
pref_flip = cubic_preference(after_flip, J1, J2)
assert abs(pref_pair - 2 * (J1 + J2)) < 1e-12
assert abs(pref_flip - 2 * (J1 - J2)) < 1e-12


# ---------- nucleation of the next bilayer ----------
def numerical_barrier(gain):
    """Top of G(n), found by a search over the island size."""
    top = minimize_scalar(lambda n: n * gain - c * np.sqrt(n),
                          bounds=(0.5, 60), method="bounded",
                          options={"xatol": 1e-9})
    return -top.fun, top.x


barrier, n_search = numerical_barrier(g)
n_star = (c / (2 * g)) ** 2
assert abs(n_search - n_star) < 1e-3
assert abs(barrier - c**2 / (4 * g)) < 1e-6


def p_cubic(preference, n=n_star, thermal=kT):
    return 1 / (1 + np.exp(-n * preference / thermal))


def p_from_barriers(history):
    """Chance of the cubic choice from the two full nucleation barriers."""
    base = stack_energy(history, J1, J2)
    rates = []
    for s in (history[-1], -history[-1]):
        gain = g - (stack_energy(history + [s], J1, J2) - base)
        rates.append(np.exp(-(numerical_barrier(gain)[0] - barrier) / kT))
    return rates[0] / sum(rates)


p1, p2 = p_cubic(pref_flip), p_cubic(pref_pair)
p1_full, p2_full = p_from_barriers(after_flip), p_from_barriers(after_pair)
assert abs(p1 - p1_full) < 1e-3 and abs(p2 - p2_full) < 1e-3


# ---------- stacking statistics, formulas against simulated growth ----------
def mean_run(q1, q2):
    return 1 + q1 / (1 - q2)


def share_in_runs(q1, q2, m):
    return q1 * q2 ** (m - 2) * (m + q2 / (1 - q2)) / mean_run(q1, q2)


rng = np.random.default_rng(7)
grown = [1, 1]
for u in rng.random(600000):
    chance = p2_full if grown[-1] == grown[-2] else p1_full
    grown.append(grown[-1] if u < chance else -grown[-1])
grown = np.array(grown)
runs = np.diff(np.flatnonzero(np.diff(grown) != 0))
run_sim = runs.mean()
share_sim = runs[runs >= 6].sum() / runs.sum()
run_formula = mean_run(p1, p2)
share_formula = share_in_runs(p1, p2, 6)
assert abs(run_sim - run_formula) < 0.03       # sampling error about 0.005
assert abs(share_sim - share_formula) < 0.01   # sampling error about 0.002

windows = np.lib.stride_tricks.sliding_window_view(grown, 6)
starts = windows[windows[:, 0] == windows[:, 1]]
relative = starts[:, 2:] * starts[:, 1:2]
repeat_sim = np.mean(np.all(relative == np.array([-1, -1, 1, 1]), axis=1))
repeat_formula = (p1 * (1 - p2)) ** 2
assert abs(repeat_sim - repeat_formula) < 0.005

layers = film / d
log10_intact = layers / 4 * np.log10(repeat_formula)
needed = kT * np.log(layers) / n_star
assert abs(p_cubic(needed) ** layers - np.exp(-1)) < 0.01


# ---------- regrowth on (11-20) from the existing bonds alone ----------
def letters_of(spins):
    assert sum(spins) % 3 == 0
    return np.concatenate([[0], np.cumsum(spins[:-1])]) % 3


def prism_plane(letters, m):
    """All atoms of the m-th (11-20) plane in one cell periodic in y and z."""
    atoms = []
    for i, letter in enumerate(letters):
        y = letter * a / np.sqrt(3) + (m % 2) * a * np.sqrt(3) / 2
        atoms += [(m * a / 2, y, i * d), (m * a / 2, y, i * d + bond)]
    return np.array(atoms)


def regrowth_error(spins, planes=8):
    """Grow planes by completing tetrahedra; return worst site error."""
    letters = letters_of(spins)
    box = np.array([1e9, a * np.sqrt(3), len(spins) * d])

    def wrap(v):
        return v - box * np.round(v / box)

    newest = prism_plane(letters, 0)
    crystal = np.vstack([prism_plane(letters, -1), newest])
    worst = 0.0
    for m in range(1, planes + 1):
        sites = []
        for atom in newest:
            v = wrap(crystal - atom)
            r = np.linalg.norm(v, axis=1)
            existing = v[(r > 1e-6) & (r < 1.1 * bond)]
            assert len(existing) == 3
            sites.append(atom - existing.sum(axis=0))
        newest = np.array(sites)
        for target in prism_plane(letters, m):
            gap = np.linalg.norm(wrap(newest - target), axis=1).min()
            worst = max(worst, gap)
        crystal = np.vstack([crystal, newest])
    return worst


faulted = [1, 1, -1, -1, 1, -1, 1, 1, 1, -1, -1, -1]
seeds = {"3C": [1, 1, 1], "4H": [1, 1, -1, -1],
         "6H": [1, 1, 1, -1, -1, -1], "faulted": faulted}
errors = {name: regrowth_error(spins) for name, spins in seeds.items()}
assert max(errors.values()) < 1e-9

letters_4H = letters_of([1, 1, -1, -1] * 3)
mismatches = [np.mean((shift + turn * np.arange(12)) % 3 != letters_4H)
              for shift in range(3) for turn in (1, -1)]
assert np.allclose(mismatches, 2 / 3)


# ---------- cost of a wrong edge on (11-20), as a single partial ----------
burgers = a / np.sqrt(3)
b_m = burgers * 1e-9


def screw_energy_density(r):
    """Elastic energy density from the displacement b*theta/(2 pi)."""
    h = 1e-5 * r
    slope = b_m * (np.arctan2(h, r) - np.arctan2(-h, r)) / (2 * np.pi * 2 * h)
    return 0.5 * shear_modulus * slope**2


line_J = shear_modulus * b_m**2 / (4 * np.pi)   # for ln(R/r0) = 1
line_quad = quad(lambda t: screw_energy_density(b_m * np.exp(t))
                 * 2 * np.pi * (b_m * np.exp(t))**2, 0, 1)[0]
assert abs(line_quad / line_J - 1) < 1e-6
line_eV = line_J / const.e * 1e-9
edge = np.sqrt(3) * a
wrong_cost = line_eV * edge
wrong_odds = np.exp(-wrong_cost * 1e3 / kT)
planes_in_film = film / (a / 2)
expected_errors = planes_in_film * wrong_odds
cost_one_error = kT * np.log(planes_in_film) / 1e3
assert expected_errors < 0.01 and wrong_cost > cost_one_error

# ---------- size of neglected effects ----------
p2_low, p2_high = p_cubic(pref_pair - 4), p_cubic(pref_pair + 4)
kT_hot = const.k * 1973 / const.e * 1e3
p2_hot = p_cubic(pref_pair, thermal=kT_hot)
terrace = d / np.tan(np.radians(4))
island = 2 * np.sqrt(n_star * a**2 * np.sqrt(3) / 2 / np.pi)
assert terrace > island

print(f"lattice constant a = {a:.3f} nm, bilayer height = {d:.4f} nm")
print(f"bond length = {bond:.4f} nm")
print(f"bonds of new Si atom to crystal: cubic {bonds_cubic}, hex {bonds_hex}")
print(f"first differing distance on (0001) = {first_difference:.4f} nm")
print(f"the same in bond lengths = {first_difference / bond:.4f}")
print(f"J1 = {J1:.1f} meV, J2 = {J2:.1f} meV per pair")
print(f"bulk E(3C)-E(4H) = {E_3C - E_4H:.2f} meV per pair")
print(f"bulk E(6H)-E(4H) = {E_6H - E_4H:.2f} meV per pair")
print(f"cubic preference after ++ = {pref_pair:.1f} meV per pair")
print(f"cubic preference after +- = {pref_flip:.1f} meV per pair")
print(f"temperature = {T:.0f} K, kT = {kT:.1f} meV")
print(f"gain g = {g:.0f} meV per pair, edge coefficient c = {c:.0f} meV")
print(f"critical nucleus = {n_star:.1f} pairs, barrier = {barrier/1e3:.2f} eV")
print(f"nucleus preference after ++ = {n_star * pref_pair:.1f} meV")
print(f"nucleus preference after +- = {n_star * pref_flip:.1f} meV")
print(f"p1 = {p1:.3f} (full barriers {p1_full:.3f})")
print(f"p2 = {p2:.3f} (full barriers {p2_full:.3f})")
print(f"mean run: formula {run_formula:.3f}, simulated {run_sim:.3f} bilayers")
print(f"share in runs >= 6: formula {share_formula:.3f}, sim {share_sim:.3f}")
print(f"thickness of 6 bilayers = {6 * d:.2f} nm")
print(f"correct 4H repeat: formula {repeat_formula:.4f}, sim {repeat_sim:.4f}")
print(f"film = {film:.0f} nm = {layers:.0f} bilayers")
print(f"log10 chance of intact 4H film on (0001) = {log10_intact:.0f}")
print(f"preference needed for fidelity = {needed:.0f} meV per pair")
for name, error in errors.items():
    print(f"(11-20) regrowth of {name}: 8 planes, site error < 1e-9 nm:",
          error < 1e-9)
print(f"bilayers where 3C disagrees with 4H = {mismatches[0]:.4f} (fraction)")
print(f"shear modulus = {shear_modulus/1e9:.0f} GPa, b = {burgers:.4f} nm")
print(f"partial line energy, ln(R/r0)=1: {line_eV:.2f} eV/nm")
print(f"edge repeat = {edge:.3f} nm, cost of wrong edge = {wrong_cost:.2f} eV")
print(f"odds of wrong edge on (11-20) = {wrong_odds:.1e}")
print(f"(11-20) planes in film = {planes_in_film:.0f}")
print(f"expected errors per row through film = {expected_errors:.1e}")
print(f"cost at which one error is expected = {cost_one_error:.2f} eV")
print(f"factor by which the cost may fall = {wrong_cost/cost_one_error:.1f}")
print(f"p2 for field shift -2 / +2 meV = {p2_low:.3f} / {p2_high:.3f}")
for size in (30, 100):
    q1, q2 = p_cubic(pref_flip, size), p_cubic(pref_pair, size)
    print(f"nucleus {size} pairs: p2 = {q2:.3f}, mean run = "
          f"{mean_run(q1, q2):.1f}, share >= 6: {share_in_runs(q1, q2, 6):.3f}")
print(f"p2 at 1973 K with the same nucleus = {p2_hot:.3f}")
print(f"terrace at 4 degree miscut = {terrace:.2f} nm")
print(f"diameter of critical nucleus = {island:.2f} nm")
print("done: every assertion held")
```

It prints:

```
lattice constant a = 0.308 nm, bilayer height = 0.2515 nm
bond length = 0.1886 nm
bonds of new Si atom to crystal: cubic 3, hex 3
first differing distance on (0001) = 0.3144 nm
the same in bond lengths = 1.6667
J1 = 4.0 meV, J2 = -2.5 meV per pair
bulk E(3C)-E(4H) = 1.00 meV per pair
bulk E(6H)-E(4H) = 0.33 meV per pair
cubic preference after ++ = 3.0 meV per pair
cubic preference after +- = 13.0 meV per pair
temperature = 1273 K, kT = 109.7 meV
gain g = 400 meV per pair, edge coefficient c = 2400 meV
critical nucleus = 9.0 pairs, barrier = 3.60 eV
nucleus preference after ++ = 27.0 meV
nucleus preference after +- = 117.0 meV
p1 = 0.744 (full barriers 0.744)
p2 = 0.561 (full barriers 0.561)
mean run: formula 2.695, simulated 2.695 bilayers
share in runs >= 6: formula 0.199, sim 0.198
thickness of 6 bilayers = 1.51 nm
correct 4H repeat: formula 0.1066, sim 0.1070
film = 100 nm = 398 bilayers
log10 chance of intact 4H film on (0001) = -97
preference needed for fidelity = 73 meV per pair
(11-20) regrowth of 3C: 8 planes, site error < 1e-9 nm: True
(11-20) regrowth of 4H: 8 planes, site error < 1e-9 nm: True
(11-20) regrowth of 6H: 8 planes, site error < 1e-9 nm: True
(11-20) regrowth of faulted: 8 planes, site error < 1e-9 nm: True
bilayers where 3C disagrees with 4H = 0.6667 (fraction)
shear modulus = 190 GPa, b = 0.1778 nm
partial line energy, ln(R/r0)=1: 2.98 eV/nm
edge repeat = 0.533 nm, cost of wrong edge = 1.59 eV
odds of wrong edge on (11-20) = 5.0e-07
(11-20) planes in film = 649
expected errors per row through film = 3.2e-04
cost at which one error is expected = 0.71 eV
factor by which the cost may fall = 2.2
p2 for field shift -2 / +2 meV = 0.480 / 0.640
nucleus 30 pairs: p2 = 0.694, mean run = 4.2, share >= 6: 0.447
nucleus 100 pairs: p2 = 0.939, mean run = 17.4, share >= 6: 0.956
p2 at 1973 K with the same nucleus = 0.540
terrace at 4 degree miscut = 3.60 nm
diameter of critical nucleus = 0.97 nm
done: every assertion held
```
